# Leakage lifetime of a delta-well channel behind a rectangular barrier: a numerical check

```python
"""Leakage lifetime of a delta-well channel behind a rectangular barrier.

Potential: height - strength*delta(x) for x < thickness, zero beyond it.
Leading result under test, in atomic units, for a thick barrier and a level
well above the gate floor:
  lifetime = mass*(kappa0^2+k0^2)/(4*kappa0^3*k0) * exp(2*kappa0*thickness)
kappa0 = mass*strength is the decay constant of the isolated channel state,
k0 the wave number in the gate at the isolated level. The width is
1/lifetime = -2*Im(E), with E the outgoing-wave complex energy.
"""
import cmath
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigvals
from scipy.optimize import brentq
import mpmath as mp


def siegert_root(mass, height, strength, thickness):
    """Solve the matching condition; return kappa, k and complex energy."""
    kappa0 = mass * strength
    kappa = complex(kappa0)
    for _ in range(200):
        k = cmath.sqrt(2 * mass * height - kappa * kappa)
        ratio = (kappa + 1j * k) / (kappa - 1j * k)
        kappa = kappa0 * (1 + ratio * cmath.exp(-2 * kappa * thickness))
    k = cmath.sqrt(2 * mass * height - kappa * kappa)
    return kappa, k, height - kappa * kappa / (2 * mass)


def leading_width(mass, kappa0, k0, thickness):
    return (4 * kappa0**3 * k0 / (mass * (kappa0**2 + k0**2))
            * math.exp(-2 * kappa0 * thickness))


# Gauss-Lobatto spectral elements: nodes, weights, differentiation matrix
ORDER = 10
legendre = np.polynomial.legendre.Legendre.basis(ORDER)
inner = np.sort(np.real(legendre.deriv().roots()))
NODES = np.concatenate(([-1.0], inner, [1.0]))
values = legendre(NODES)
WEIGHTS = 2 / (ORDER * (ORDER + 1) * values**2)
gap = NODES[:, None] - NODES[None, :] + np.eye(ORDER + 1)
DERIV = values[:, None] / values[None, :] / gap
np.fill_diagonal(DERIV, 0.0)
DERIV[0, 0] = -ORDER * (ORDER + 1) / 4
DERIV[-1, -1] = ORDER * (ORDER + 1) / 4
STIFFNESS = DERIV.T @ np.diag(WEIGHTS) @ DERIV


def assemble(edges, mass, height, strength, thickness, angle):
    """Hamiltonian with the gate coordinate rotated by the given angle."""
    size = (len(edges) - 1) * ORDER + 1
    hamiltonian = np.zeros((size, size), complex)
    weight = np.zeros(size, complex)
    x = np.zeros(size)
    for e, (start, end) in enumerate(zip(edges[:-1], edges[1:])):
        in_gate = start > thickness - 1e-9
        half = (end - start) / 2 * (cmath.exp(1j * angle) if in_gate else 1)
        part = slice(e * ORDER, e * ORDER + ORDER + 1)
        potential = 0.0 if in_gate else height
        hamiltonian[part, part] += (STIFFNESS / (2 * mass * half)
                                    + np.diag(potential * WEIGHTS * half))
        weight[part] += WEIGHTS * half
        x[part] = start + (NODES + 1) * (end - start) / 2
    well = int(np.argmin(abs(x)))
    hamiltonian[well, well] -= strength
    root = np.sqrt(weight)
    hamiltonian /= root[:, None] * root[None, :]
    return x[1:-1], weight[1:-1], hamiltonian[1:-1, 1:-1]


def make_edges(left, thickness, right):
    return np.concatenate((np.linspace(-left, 0, left // 2 + 1),
                           np.linspace(0, thickness, 4)[1:],
                           thickness + np.linspace(0, right,
                                                   right // 2 + 1)[1:]))


def rotated_energy(mass, height, strength, thickness):
    """Resonance or bound energy by diagonalization, without matching."""
    _, _, h = assemble(make_edges(20, thickness, 40), mass, height,
                       strength, thickness, 0.5)
    energies = eigvals(h)
    isolated = height - mass * strength**2 / 2
    return energies[np.argmin(abs(energies - isolated))]


# ---- Tests on a model with a width large enough to resolve -------------
mass, height, strength = 0.5, 2.4, 2.0
kappa0 = mass * strength
level = height - kappa0**2 / (2 * mass)
k0 = math.sqrt(2 * mass * level)
r0 = (kappa0 + 1j * k0) / (kappa0 - 1j * k0)

diagonalized = {}
worst = 0.0
for d in (2.0, 3.0, 4.0, 5.0):
    diagonalized[d] = rotated_energy(mass, height, strength, d)
    difference = abs(diagonalized[d]
                     - siegert_root(mass, height, strength, d)[2])
    worst = max(worst, difference)
assert worst < 1e-7

# Leading width, level shift and thickness slope against diagonalization
width5 = -2 * diagonalized[5.0].imag
width4 = -2 * diagonalized[4.0].imag
assert abs(width5 / leading_width(mass, kappa0, k0, 5.0) - 1) < 2e-3
shift5 = -(kappa0**2 / mass) * r0.real * math.exp(-10 * kappa0)
assert abs((diagonalized[5.0].real - level) / shift5 - 1) < 2e-2
slope = math.log(width4 / width5)
assert abs(slope / (2 * kappa0) - 1) < 2e-3

# Second-order correction to the width
small = math.exp(-2 * kappa0 * 5.0)
predicted = small / 2 * (r0**2 * (1 - 4 * kappa0 * 5.0
                                  - 4j * kappa0 / k0)).imag / r0.imag
exact5 = -2 * siegert_root(mass, height, strength, 5.0)[2].imag
found = exact5 / leading_width(mass, kappa0, k0, 5.0) - 1
assert abs(found / predicted - 1) < 2e-2

# Width equals outgoing flux divided by the norm up to the gate
kappa, k, energy = siegert_root(mass, height, strength, 2.0)
width2 = -2 * energy.imag
reflected = (kappa + 1j * k) / (kappa - 1j * k) * cmath.exp(-4 * kappa)


def barrier_wave(x):
    return cmath.exp(-kappa * x) + reflected * cmath.exp(kappa * x)


norm = (abs(barrier_wave(0))**2 / (2 * kappa.real)
        + quad(lambda x: abs(barrier_wave(x))**2, 0, 2.0)[0])
flux = k.real * abs(barrier_wave(2.0))**2 / mass
assert abs(flux / norm / width2 - 1) < 1e-8

# Survival probability in a large closed box, before reflections return
x, weight, h = assemble(make_edges(60, 2.0, 200), mass, height,
                        strength, 2.0, 0.0)
box_energy, vectors = eigh(h.real)
initial = np.sqrt(weight.real * kappa0) * np.exp(-kappa0 * abs(x))
overlap = (vectors.T @ initial)**2
times = np.linspace(1, 3, 41) / width2
survival = abs(np.exp(-1j * np.outer(times, box_energy)) @ overlap)**2
decay_rate = -np.polyfit(times, np.log(survival), 1)[0]
assert abs(decay_rate / width2 - 1) < 1e-2

# A level below the gate floor is bound: real energy, no leakage
bound = rotated_energy(mass, 0.8, strength, 2.0)
assert abs(bound - siegert_root(mass, 0.8, strength, 2.0)[2]) < 1e-7
assert bound.real < 0 and abs(bound.imag) < 1e-7

print("TESTS (model in atomic units)")
print(f"mass {mass}, height {height} Ha, strength {strength} Ha bohr")
print(f"largest energy difference, two methods: {worst:.1e} Ha")
print(f"width at 2 bohr, matching: {width2:.6f} Ha")
print(f"decay rate at 2 bohr, time evolution: {decay_rate:.6f} a.u.")
print(f"log-width decrease, 4 to 5 bohr: {slope:.5f} per bohr")
print(f"twice kappa0: {2 * kappa0:.5f} per bohr")
print(f"relative width correction at 5 bohr, found: {found:.3e}")
print(f"same correction, second order: {predicted:.3e}")
print(f"bound-case energy: {bound.real:.6f} Ha")

# ---- Worked example: rough oxide and metal-gate parameters -------------
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
TIME = sc.physical_constants["atomic unit of time"][0]
barrier_ev, floor_depth_ev, oxide_mass = 2.0, 4.0, 0.2
oxide_angstrom, sheet_density = 40.0, 1e13
permittivity, fast_permittivity = 20.0, 5.0
gate_mass, channel_width, temperature = 1.0, 6.0, 300.0

mass = oxide_mass
level = floor_depth_ev / HARTREE
height = (floor_depth_ev + barrier_ev) / HARTREE
kappa0 = math.sqrt(2 * mass * barrier_ev / HARTREE)
k0 = math.sqrt(2 * mass * level)
strength = kappa0 / mass
thickness = oxide_angstrom / BOHR

print("EXAMPLE (rough parameters)")
print(f"barrier above level: {barrier_ev:.1f} eV")
print(f"gate floor below level: {floor_depth_ev:.1f} eV")
print(f"mass: {mass:.2f} electron masses")
print(f"oxide thickness: {oxide_angstrom:.0f} angstrom")
print(f"well strength: {strength * HARTREE * BOHR:.3f} eV angstrom")
print(f"kappa0: {kappa0 / BOHR:.4f} per angstrom")
print(f"k0: {k0 / BOHR:.4f} per angstrom")
prefactor = leading_width(mass, kappa0, k0, 0.0)
print(f"width prefactor: {prefactor * HARTREE:.3f} eV")
print(f"exponent 2 kappa0 d: {2 * kappa0 * thickness:.3f}")
lifetimes = {}
for d in (10.0, 20.0, 30.0, 40.0):
    root_energy = siegert_root(mass, height, strength, d / BOHR)[2]
    lifetimes[d] = TIME / (-2 * root_energy.imag)
    formula = TIME / leading_width(mass, kappa0, k0, d / BOHR)
    print(f"lifetime at {d:.0f} angstrom: root {lifetimes[d]:.4e} s, "
          f"formula {formula:.4e} s")
growth = math.log(lifetimes[40.0] / lifetimes[30.0]) / 10
assert abs(growth / (2 * kappa0 / BOHR) - 1) < 1e-5
decade = math.log(10) / (2 * kappa0 / BOHR)
lifetime = lifetimes[oxide_angstrom]
current = sc.e * sheet_density / lifetime
print(f"log-lifetime slope, 30 to 40: {growth:.5f} per angstrom")
print(f"thickness per decade: {decade:.3f} angstrom = {decade/10:.4f} nm")
width_ev = TIME / lifetime * HARTREE
print(f"width at {oxide_angstrom:.0f} angstrom: {width_ev:.3e} eV")
print(f"sheet density: {sheet_density:.1e} per cm2")
print(f"leakage current density: {current:.3e} A/cm2")

# ---- Size of neglected effects -----------------------------------------
mp.mp.dps = 32


def layered_lifetime(layers, floor=0.0, metal_mass=mass, well=strength):
    """Outgoing complex root for layers (width, potential); seconds."""
    def mismatch(e):
        log_slope = 1j * mp.sqrt(2 * metal_mass * (e - floor)) / metal_mass
        for width, potential in reversed(layers):
            decay = mp.sqrt(2 * mass * (potential - e))
            y = mass * log_slope / decay
            t = mp.tanh(decay * width)
            log_slope = decay / mass * (y - t) / (1 - y * t)
        return (mass * log_slope + 2 * mass * well
                - mp.sqrt(2 * mass * (height - e)))
    old, new = mp.mpc(level), mp.mpc(level * (1 + 1e-5))
    f_old, f_new = mismatch(old), mismatch(new)
    for _ in range(40):
        step = -f_new * (new - old) / (f_new - f_old)
        old, f_old = new, f_new
        new = new + step
        f_new = mismatch(new)
        if abs(step) < mp.mpf("1e-24") or f_new == f_old:
            break
    assert abs(step) < mp.mpf("1e-20")
    return TIME / float(-2 * mp.im(new))


flat = layered_lifetime([(thickness, height)])
assert abs(flat / lifetime - 1) < 1e-6

field = sc.e * sheet_density * 1e4 / (sc.epsilon_0 * permittivity)
drop_ev = field * oxide_angstrom * 1e-10
drop = drop_ev / HARTREE
count = 200
step_width = thickness / count
centres = (np.arange(count) + 0.5) * step_width
tilted = [(step_width, height - drop * c / thickness) for c in centres]
field_factor = layered_lifetime(tilted, floor=-drop) / flat
image = [(step_width, max(height - 1 / (4 * fast_permittivity
                                        * (thickness - c)), 0.0))
         for c in centres]
image_factor = layered_lifetime(image) / flat
metal_factor = layered_lifetime([(thickness, height)],
                                metal_mass=gate_mass) / flat

# Channel of finite width with the same isolated level and no delta
half_width = channel_width / BOHR / 2
phase = brentq(lambda a: a * math.tan(a) - kappa0 * half_width,
               1e-6, math.pi / 2 - 1e-6)
well_floor = level - (phase / half_width)**2 / (2 * mass)
finite = layered_lifetime([(2 * half_width, well_floor),
                           (thickness, height)], well=0.0)
finite_factor = finite / flat
edge_density = math.cos(phase)**2 / (half_width + 1 / kappa0)
assert abs(finite_factor * edge_density / kappa0 - 1) < 1e-3

heavier = 1.25 * mass
scale = math.sqrt(heavier / mass)
mass_factor = (leading_width(mass, kappa0, k0, thickness)
               / leading_width(heavier, kappa0 * scale, k0 * scale,
                               thickness))
thermal_ev = sc.k * temperature / sc.e
trap_factor = lifetimes[40.0] / lifetimes[20.0]

print("NEGLECTED EFFECTS (each 'factor from' multiplies the lifetime)")
print(f"relative permittivity: static {permittivity:.0f}, "
      f"fast {fast_permittivity:.0f}")
print(f"oxide field: {field / 1e8:.3f} MV/cm")
print(f"potential drop in oxide: {drop_ev:.3f} eV")
print(f"factor from oxide field: {field_factor:.3f}")
print(f"factor from stepped image force in oxide: {image_factor:.3f}")
print(f"factor from gate mass {gate_mass:.1f}: {metal_factor:.3f}")
print(f"factor from mass {heavier:.2f} throughout: {mass_factor:.2f}")
print(f"factor from channel width {channel_width:.0f} angstrom: "
      f"{finite_factor:.3f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal activation factor: {math.exp(-barrier_ev/thermal_ev):.2e}")
print(f"tunnelling factor: {math.exp(-2 * kappa0 * thickness):.2e}")
print(f"return-flow factor, drop over kT: "
      f"{math.exp(-drop_ev / thermal_ev):.2e}")
print(f"escape-time ratio, full to half oxide: {trap_factor:.3e}")
print("OK")
```

It prints:

```
TESTS (model in atomic units)
mass 0.5, height 2.4 Ha, strength 2.0 Ha bohr
largest energy difference, two methods: 1.2e-13 Ha
width at 2 bohr, matching: 0.075714 Ha
decay rate at 2 bohr, time evolution: 0.075716 a.u.
log-width decrease, 4 to 5 bohr: 2.00116 per bohr
twice kappa0: 2.00000 per bohr
relative width correction at 5 bohr, found: 2.171e-04
same correction, second order: 2.173e-04
bound-case energy: -0.213279 Ha
EXAMPLE (rough parameters)
barrier above level: 2.0 eV
gate floor below level: 4.0 eV
mass: 0.20 electron masses
oxide thickness: 40 angstrom
well strength: 12.345 eV angstrom
kappa0: 0.3240 per angstrom
k0: 0.4582 per angstrom
width prefactor: 7.542 eV
exponent 2 kappa0 d: 25.921
lifetime at 10 angstrom: root 5.6471e-14 s, formula 5.6916e-14 s
lifetime at 20 angstrom: root 3.7120e-11 s, formula 3.7120e-11 s
lifetime at 30 angstrom: root 2.4210e-08 s, formula 2.4210e-08 s
lifetime at 40 angstrom: root 1.5790e-05 s, formula 1.5790e-05 s
log-lifetime slope, 30 to 40: 0.64804 per angstrom
thickness per decade: 3.553 angstrom = 0.3553 nm
width at 40 angstrom: 4.169e-11 eV
sheet density: 1.0e+13 per cm2
leakage current density: 1.015e-01 A/cm2
NEGLECTED EFFECTS (each 'factor from' multiplies the lifetime)
relative permittivity: static 20, fast 5
oxide field: 0.905 MV/cm
potential drop in oxide: 0.362 eV
factor from oxide field: 0.331
factor from stepped image force in oxide: 0.541
factor from gate mass 1.0: 1.043
factor from mass 0.25 throughout: 21.32
factor from channel width 6 angstrom: 4.542
temperature: 300 K
thermal activation factor: 2.52e-34
tunnelling factor: 5.53e-12
return-flow factor, drop over kT: 8.32e-07
escape-time ratio, full to half oxide: 4.254e+05
OK
```
